# Second-Order Band-Structure Energy of a Simple Metal with Lindhard Screening: a numerical check

```python
"""Second-order band-structure energy of a simple metal, per ion:
    E_bs = sum over G != 0 of |S(G)|^2 F(G),
    F(q) = -(volume q^2 / 8 pi) w0(q)^2 (1 - 1/eps(q)).
S: structure factor (mean of exp(-i G.R) over ions); w0: unscreened form
factor of an empty-core ion; eps: static Lindhard dielectric function;
volume: volume per ion. Hartree atomic units, Hartree approximation.
The formula is tested against self-consistent diagonalization.
"""
import numpy as np
from scipy.integrate import quad
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
valence, rs, core_radius = 3, 2.0, 1.2
density = 3 / (4 * np.pi * rs**3)
volume = valence / density
kf = (3 * np.pi**2 * density) ** (1 / 3)
fermi_energy = kf**2 / 2


def chi0(q):
    """Lindhard density response of free electrons, both spins."""
    x = q / (2 * kf)
    log_term = np.log(np.abs((1 + x) / (1 - x)))
    return -kf / np.pi**2 * (0.5 + (1 - x**2) / (4 * x) * log_term)


def eps(q):
    return 1 - 4 * np.pi / q**2 * chi0(q)


def w0(q):
    return -4 * np.pi * valence * np.cos(q * core_radius) / (volume * q**2)


def characteristic(q):
    return -volume * q**2 / (8 * np.pi) * w0(q) ** 2 * (1 - 1 / eps(q))


# --- Lindhard function: two quadratures of the perturbation sum ---
def chi0_empty_final_states(q):
    """Sum over occupied k with k+q empty; k is the component along q."""
    def integrand(k):
        blocked = max(0.0, kf**2 - (k + q) ** 2)
        return (kf**2 - k**2 - blocked) / (k + q / 2)
    low = max(-q / 2, -kf)
    edge = min(max(kf - q, low), kf)
    total = 0.0
    for a, b in ((low, edge), (edge, kf)):
        if b > a:
            total += quad(integrand, a, b, epsabs=1e-11, limit=200)[0]
    return -total / (2 * np.pi**2 * q)


def chi0_principal_value(q):
    value = quad(lambda k: kf**2 - k**2, -kf, kf,
                 weight="cauchy", wvar=-q / 2)[0]
    return -value / (2 * np.pi**2 * q)


for q in (0.4, 1.1, 1.7, 2.3, 4.0):
    assert abs(chi0_empty_final_states(q) / chi0(q) - 1) < 1e-6
for q in (0.4, 1.1, 1.7):
    assert abs(chi0_principal_value(q) / chi0(q) - 1) < 1e-6

# --- form factor: Coulomb transform plus the removed core part ---
for q in (0.7, 1.5, 3.1):
    core = quad(lambda r: np.sin(q * r), 0, core_radius)[0]
    transform = 4 * np.pi * valence * (-1 / q**2 + core / q) / volume
    assert abs(transform - w0(q)) < 1e-10

# --- limits of the energy-wavenumber characteristic ---
q_small, q_large = 1e-3, 60.0
small_limit = -2 * np.pi * valence**2 / (volume * q_small**2)
large_limit = (-32 * np.pi**2 * valence**3
               * np.cos(q_large * core_radius) ** 2
               / (volume**2 * q_large**6))
assert abs(characteristic(q_small) / small_limit - 1) < 1e-4
assert abs(characteristic(q_large) / large_limit - 1) < 1e-2

# --- self-consistent Hartree gas in a layered periodic potential ---
period_g, n_k, plane_max = 1.1, 800, 4
sheets = np.array([0.0, 0.15, 0.4])          # positions / period
waves = np.arange(-plane_max, plane_max + 1)
harmonics = np.arange(-2 * plane_max, 2 * plane_max + 1)
difference = waves[:, None] - waves[None, :] + 2 * plane_max
coulomb = np.zeros(len(harmonics))
nonzero = harmonics != 0
coulomb[nonzero] = 4 * np.pi / (harmonics[nonzero] * period_g) ** 2
sheet_factor = np.exp(-2j * np.pi * np.outer(harmonics, sheets)).mean(axis=1)
driven = nonzero & (np.abs(harmonics) <= 3)
driven_q = np.abs(harmonics[driven]) * period_g
external_unit = np.zeros(len(harmonics), complex)
external_unit[driven] = sheet_factor[driven] * w0(driven_q)
k_points = ((np.arange(n_k) + 0.5) / n_k - 0.5) * period_g
kinetic = np.zeros((n_k, len(waves), len(waves)), complex)
for i, m in enumerate(waves):
    kinetic[:, i, i] = (k_points + m * period_g) ** 2 / 2
k_weight = period_g / n_k / (2 * np.pi**2)   # transverse motion included


def hartree_energies(strength):
    """Total energy and eigenvalue sum, per ion, at fixed density."""
    external = strength * external_unit
    potential = external.copy()
    for _ in range(20):
        bands, vectors = np.linalg.eigh(kinetic + potential[difference])
        levels = np.sort(bands.ravel())
        counts = np.arange(1, len(levels) + 1)
        # exact root of: k_weight * sum(max(mu - level, 0)) = density
        mu = np.min((density / k_weight + np.cumsum(levels)) / counts)
        filling = np.clip(mu - bands, 0, None)
        weighted = vectors * (k_weight * filling)[:, None, :]
        matrix = np.tensordot(weighted, vectors.conj(),
                              axes=([0, 2], [0, 2]))
        rho = np.array([np.trace(matrix, offset=-m) for m in harmonics])
        eigen_sum = k_weight * np.sum(bands * filling + filling**2 / 2)
        total = (eigen_sum
                 + np.sum((external - potential).conj() * rho).real
                 + 0.5 * np.sum(coulomb * np.abs(rho) ** 2))
        residual = external + coulomb * rho - potential
        potential = potential + 0.7 * residual
    assert np.max(np.abs(residual)) < 1e-9
    return volume * np.array([total, eigen_sum])


zero_energy = hartree_energies(0.0)
even, odd = [], []
for strength in (0.4, 0.2):
    plus, minus = hartree_energies(strength), hartree_energies(-strength)
    even.append((plus + minus - 2 * zero_energy) / (2 * strength**2))
    odd.append((plus[0] - minus[0]) / 2)
scf_total, scf_eigen = (4 * even[1] - even[0]) / 3
sheet_s2 = np.abs(sheet_factor[driven]) ** 2
formula_total = np.sum(sheet_s2 * characteristic(driven_q))
formula_eigen = np.sum(sheet_s2 * volume / 2 * chi0(driven_q)
                       * (w0(driven_q) / eps(driven_q)) ** 2)
odd_ratio = odd[0] / odd[1]
assert abs(scf_total / formula_total - 1) < 5e-4
assert abs(scf_eigen / formula_eigen - 1) < 5e-4
assert abs(odd_ratio - 8) < 0.5


# --- sums over reciprocal lattices ---
def reciprocal_points(cell, basis, cutoff):
    """Lengths |G| and |S(G)|^2 for 0 < |G| < cutoff."""
    assert abs(abs(np.linalg.det(cell)) / len(basis) / volume - 1) < 1e-10
    recip = 2 * np.pi * np.linalg.inv(cell).T
    limits = np.floor(cutoff * np.linalg.norm(cell, axis=1)
                      / (2 * np.pi)).astype(int)
    axes = [np.arange(-n, n + 1) for n in limits]
    index = np.stack(np.meshgrid(*axes, indexing="ij"), -1).reshape(-1, 3)
    length = np.linalg.norm(index @ recip, axis=1)
    keep = (length > 1e-9) & (length < cutoff)
    index, length = index[keep], length[keep]
    factor = np.zeros(len(index), complex)
    for position in basis:
        factor += np.exp(-2j * np.pi * (index @ np.array(position)))
    return length, np.abs(factor / len(basis)) ** 2


def direct_sum(cell, basis, cutoff):
    length, s2 = reciprocal_points(cell, basis, cutoff)
    return np.sum(s2 * characteristic(length))


def tail(cutoff):
    """Remaining G points replaced by their mean density."""
    q = np.linspace(cutoff, 20 * cutoff, 200001)
    y = volume / (2 * np.pi**2) * q**2 * characteristic(q)
    return np.sum((y[1:] + y[:-1]) / 2) * (q[1] - q[0])


a_fcc = (4 * volume) ** (1 / 3)
a_bcc = (2 * volume) ** (1 / 3)
a_hcp = (np.sqrt(2) * volume) ** (1 / 3)
c_hcp = a_hcp * np.sqrt(8 / 3)
one_ion = [(0, 0, 0)]
structures = {
    "fcc": (a_fcc / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]]),
            one_ion),
    "bcc": (a_bcc / 2 * np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]]),
            one_ion),
    "hcp": (np.array([[a_hcp, 0, 0],
                      [-a_hcp / 2, np.sqrt(3) / 2 * a_hcp, 0],
                      [0, 0, c_hcp]]),
            [(0, 0, 0), (1 / 3, 2 / 3, 1 / 2)]),
}
cubic_basis = [(0, 0, 0), (0, .5, .5), (.5, 0, .5), (.5, .5, 0)]
fcc_primitive = direct_sum(*structures["fcc"], 15.0)
fcc_cubic = direct_sum(a_fcc * np.eye(3), cubic_basis, 15.0)
assert abs(fcc_primitive - fcc_cubic) < 1e-10

energy = {}
for name, (cell, basis) in structures.items():
    coarse = direct_sum(cell, basis, 30.0) + tail(30.0)
    energy[name] = direct_sum(cell, basis, 40.0) + tail(40.0)
    assert abs(coarse - energy[name]) < 2e-6

# --- printed numbers ---
print(f"valence Z = {valence}, rs = {rs:.1f} bohr, Rc = {core_radius:.1f} bohr")
print(f"volume per ion = {volume:.4f} bohr^3")
print(f"kF = {kf:.5f} 1/bohr, 2kF = {2 * kf:.5f} 1/bohr")
print(f"Fermi energy = {fermi_energy:.5f} Ha")
print("Layered Hartree test, second-order energy per ion:")
print(f"  period wavenumber g = {period_g:.2f} 1/bohr")
print("  |S|^2 for g, 2g, 3g =",
      " ".join(f"{np.abs(sheet_factor[2 * plane_max + m])**2:.4f}"
               for m in (1, 2, 3)))
print(f"  total, diagonalization = {1e3 * scf_total:.4f} mHa")
print(f"  total, formula = {1e3 * formula_total:.4f} mHa")
print(f"  eigenvalue sum, diagonalization = {1e3 * scf_eigen:.4f} mHa")
print(f"  eigenvalue sum, formula = {1e3 * formula_eigen:.4f} mHa")
print(f"  odd part, ratio on doubling the potential = {odd_ratio:.3f}")

g111 = 2 * np.pi * np.sqrt(3) / a_fcc
screened = w0(g111) / eps(g111)
eigen_part = volume / 2 * chi0(g111) * screened**2
hartree_part = (volume / 2 * 4 * np.pi / g111**2
                * (chi0(g111) * screened) ** 2)
print(f"fcc lattice constant = {a_fcc:.4f} bohr")
print("First fcc shell (111):")
print(f"  G = {g111:.5f} 1/bohr, x = G/2kF = {g111 / (2 * kf):.5f}")
print(f"  w0 = {w0(g111):.6f} Ha")
print(f"  chi0 = {chi0(g111):.6f} 1/(Ha bohr^3)")
print(f"  eps = {eps(g111):.5f}")
print(f"  screened W = {screened:.6f} Ha")
print(f"  |W|/Fermi energy = {abs(screened) / fermi_energy:.4f}")
print(f"  eigenvalue part of F = {1e3 * eigen_part:.4f} mHa")
print(f"  Hartree energy to subtract = {1e3 * hartree_part:.4f} mHa")
print(f"  F = {1e3 * characteristic(g111):.4f} mHa")

for name in ("fcc", "hcp"):
    length, s2 = reciprocal_points(*structures[name], 4.0)
    visible = s2 > 1e-9
    length, s2 = np.round(length[visible], 6), s2[visible]
    print(f"{name} shells: G (1/bohr), points, |S|^2, F (mHa), sum (mHa)")
    for q in np.unique(length)[:5]:
        members = s2[length == q]
        f_value = 1e3 * characteristic(q)
        print(f"  {q:.4f} {len(members):3d} {members.mean():.4f}"
              f" {f_value:.4f} {members.sum() * f_value:.3f}")

print(f"tail beyond G = 40 1/bohr: {1e3 * tail(40.0):.4f} mHa")
for name, value in energy.items():
    print(f"E_bs {name} = {1e3 * value:.2f} mHa per ion"
          f" = {value * HARTREE_EV:.4f} eV per ion")
for name in ("bcc", "hcp"):
    print(f"E_bs {name} - fcc = {1e3 * (energy[name] - energy['fcc']):.2f}"
          " mHa per ion")
print("success")
```

Output:

```
valence Z = 3, rs = 2.0 bohr, Rc = 1.2 bohr
volume per ion = 100.5310 bohr^3
kF = 0.95958 1/bohr, 2kF = 1.91916 1/bohr
Fermi energy = 0.46040 Ha
Layered Hartree test, second-order energy per ion:
  period wavenumber g = 1.10 1/bohr
  |S|^2 for g, 2g, 3g = 0.2842 0.1111 0.1907
  total, diagonalization = -9.2567 mHa
  total, formula = -9.2567 mHa
  eigenvalue sum, diagonalization = -5.5355 mHa
  eigenvalue sum, formula = -5.5355 mHa
  odd part, ratio on doubling the potential = 7.999
fcc lattice constant = 7.3811 bohr
First fcc shell (111):
  G = 1.47442 1/bohr, x = G/2kF = 0.76826
  w0 = 0.034018 Ha
  chi0 = -0.074959 1/(Ha bohr^3)
  eps = 1.43330
  screened W = 0.023734 Ha
  |W|/Fermi energy = 0.0516
  eigenvalue part of F = -2.1224 mHa
  Hartree energy to subtract = 0.9196 mHa
  F = -3.0420 mHa
fcc shells: G (1/bohr), points, |S|^2, F (mHa), sum (mHa)
  1.4744   8 1.0000 -3.0420 -24.336
  1.7025   6 1.0000 -8.8327 -52.996
  2.4077  12 1.0000 -4.5633 -54.759
  2.8233  24 1.0000 -1.7060 -40.943
  2.9488   8 1.0000 -1.1802 -9.442
hcp shells: G (1/bohr), points, |S|^2, F (mHa), sum (mHa)
  1.3901   6 0.2500 -0.9237 -1.386
  1.4744   2 1.0000 -3.0420 -6.084
  1.5735  12 0.7500 -5.8670 -52.803
  2.0264  12 0.2500 -8.4165 -25.250
  2.4077   6 1.0000 -4.5633 -27.380
tail beyond G = 40 1/bohr: -0.0108 mHa
E_bs fcc = -195.13 mHa per ion = -5.3099 eV per ion
E_bs bcc = -188.76 mHa per ion = -5.1365 eV per ion
E_bs hcp = -193.09 mHa per ion = -5.2544 eV per ion
E_bs bcc - fcc = 6.37 mHa per ion
E_bs hcp - fcc = 2.04 mHa per ion
success
```
